# Why a Nanoscale Heater Sees a Reduced Apparent Thermal Conductivity: a numerical check

```python
"""
Result under test: a black disc heater (radius a) on a half-space of phonons has
    k_app/k = (3 pi a / (16 Lbar)) * P_esc,
k_app = Q/(4 a dT): conductivity that Fourier's law infers from heat flow Q,
k     = sum C v L / 3: bulk conductivity (C heat capacity, v speed, L free path),
Lbar  = sum C v L / sum C v: flux-weighted mean free path,
P_esc = probability that emitted phonon energy never returns to the disc.
Limits: P_esc -> 1 - (4a/3pi)<1/L> (small disc), 16L/(3 pi a) (large disc, one L).
P_esc is found by random walks that sample the Boltzmann equation.
Lengths in the walks are in units of a (one path) or in nm (InP spectrum).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipkm1

rng = np.random.default_rng(12345)
pi = np.pi


def pick(table, n):
    if table.size == 1:
        return np.full(n, table[0])
    return table[rng.integers(table.size, size=n)]


def upward_cosine_flight(paths):
    """Displacement of phonons leaving the surface with the cosine law."""
    n = paths.size
    u = rng.random(n)
    phi = 2 * pi * rng.random(n)
    length = paths * rng.exponential(size=n)
    side = length * np.sqrt(u)
    return side * np.cos(phi), side * np.sin(phi), length * np.sqrt(1 - u)


def walk(a, emit_table, scatter_table, mean_path, r_out, n_walk, diffuse=False):
    """Return P_esc, its standard error, k_app/k, emitted and absorbed paths."""
    emitted = pick(emit_table, n_walk)
    dx, y, z = upward_cosine_flight(emitted)
    x = a * np.sqrt(rng.random(n_walk)) + dx
    absorbed, inverse_r = [], []
    while x.size:
        r = np.sqrt(x * x + y * y + z * z)
        out = r > r_out
        if out.any():
            inverse_r.append(1 / r[out])
            stay = ~out
            x, y, z = x[stay], y[stay], z[stay]
            if x.size == 0:
                break
        n = x.size
        path = pick(scatter_table, n)
        length = path * rng.exponential(size=n)
        c = 2 * rng.random(n) - 1
        s = np.sqrt(1 - c * c)
        phi = 2 * pi * rng.random(n)
        ux, uy = s * np.cos(phi), s * np.sin(phi)
        xn, yn, zn = x + length * ux, y + length * uy, z + length * c
        low = np.flatnonzero(zn < 0)
        if low.size:
            t = -z[low] / c[low]
            xw, yw = x[low] + t * ux[low], y[low] + t * uy[low]
            hit = xw * xw + yw * yw < a * a
            if diffuse:
                fx, fy, fz = upward_cosine_flight(path[low])
                xn[low], yn[low], zn[low] = xw + fx, yw + fy, fz
            else:
                zn[low] = -zn[low]
            if hit.any():
                gone = low[hit]
                absorbed.append(path[gone])
                keep = np.ones(n, dtype=bool)
                keep[gone] = False
                xn, yn, zn = xn[keep], yn[keep], zn[keep]
        x, y, z = xn, yn, zn
    inv = np.concatenate(inverse_r)
    frac = inv.size / n_walk
    launch = 3 * pi * a / (16 * mean_path)
    # late return from r has probability 2 a (k_app/k) / (pi r): far field
    p = frac / (1 + frac * 2 * a * launch / pi * inv.mean())
    err = np.sqrt(p * (1 - p) / n_walk)
    lost = np.concatenate(absorbed) if absorbed else np.array([])
    return p, err, launch * p, emitted, lost


# ---- geometry: isothermal disc (a = k = dT = 1) ----
def ring(r, rp):
    """Integral of 1/distance over a ring of radius rp, per unit ring width."""
    complement = ((r - rp) / (r + rp)) ** 2 + 1e-300   # keeps the log finite
    return 4 * rp * ellipkm1(complement) / (r + rp)


for r in (0.2, 0.55, 0.9):
    temp = quad(lambda th: (2 / pi) * ring(r, np.sin(th)) / (2 * pi),
                0, pi / 2, points=[np.arcsin(r)], limit=200)[0]
    assert abs(temp - 1) < 1e-5
disc_flow = quad(lambda th: (2 / pi) * 2 * pi * np.sin(th), 0, pi / 2)[0]
assert abs(disc_flow - 4) < 1e-9


# ---- geometry: the two integrals behind the first-return probability ----
def disc_potential(r):
    """Integral of 1/distance over the disc; squares smooth the log peak."""
    inner = quad(lambda s: ring(r, r * (1 - s * s)) * 2 * r * s, 0, 1)[0]
    outer = quad(lambda s: ring(r, r + (1 - r) * s * s) * 2 * (1 - r) * s, 0, 1)[0]
    return inner + outer


pair = quad(lambda r: 2 * pi * r * disc_potential(r), 0, 1,
            epsabs=1e-6, epsrel=1e-6)[0]
assert abs(pair - 16 * pi / 3) < 1e-3


def radial(th):
    """Radial integral about one disc point, up to the mid-plane of the pair."""
    cs, sn = np.cos(th), np.sin(th)
    top = np.inf if cs >= 0 else -0.5 / cs
    near = quad(lambda r: r * sn ** 3 / (r * r + 1 + 2 * r * cs) ** 1.5,
                0, min(1.0, top))[0]
    if top <= 1:
        return near
    # beyond r = 1 the variable is t = 1/r
    far = quad(lambda t: sn ** 3 / (1 + t * t + 2 * t * cs) ** 1.5, 1 / top, 1)[0]
    return near + far


# by symmetry 2*(one side of the mid-plane); angle gives pi; half-space gives 1/2
kernel = 0.5 * pi * 2 * (quad(radial, 0, pi / 2, epsabs=1e-6)[0]
                         + quad(radial, pi / 2, pi, epsabs=1e-6)[0])
assert abs(kernel - pi) < 1e-3
return_coeff = kernel * pair / (4 * pi ** 2 * pi)
assert abs(return_coeff - 4 / (3 * pi)) < 1e-3

print(f"disc heat flow Q/(k a dT): {disc_flow:.4f}")
print(f"first-return coefficient (quadrature): {return_coeff:.4f}")
print(f"launch-limit coefficient 3pi/16: {3*pi/16:.4f}")

# ---- one mean free path ----
print("One path L: L/a, P_esc, std error, k_app/k, added-resistance formula")
gray = {}
for ratio, r_out, n_walk in ((0.05, 4, 40000), (0.3, 6, 50000), (1.0, 8, 50000),
                             (3.0, 15, 50000), (40.0, 100, 200000)):
    tab = np.array([ratio])
    p, err, supp, _, _ = walk(1.0, tab, tab, ratio, r_out, n_walk)
    gray[ratio] = (p, err, supp)
    added = 1 / (1 + 16 * ratio / (3 * pi))
    print(f"  {ratio:5.2f}  {p:.4f}  {err:.4f}  {supp:.4f}  {added:.4f}")
assert 0.90 < gray[0.05][2] < 1.04          # Fourier limit, noise plus finite L/a
ballistic_return = 4 / (3 * pi * 40)
assert abs(1 - gray[40.0][0] - ballistic_return) < 0.0015   # noise + (a/L)^2 log
assert gray[0.05][2] > gray[0.3][2] > gray[1.0][2] > gray[3.0][2] > gray[40.0][2]
print(f"return probability at L/a=40: walk {1-gray[40.0][0]:.5f}, "
      f"formula {ballistic_return:.5f}")

# ---- InP: rough typical inputs ----
lattice = 0.59e-9      # m
sound = 3300.0         # m/s, branch average
k_bulk = 70.0          # W/(m K)
T0, dT = 300.0, 10.0   # K
n_cell = 4 / lattice ** 3
k_zone = (6 * pi ** 2 * n_cell) ** (1 / 3)
M = 200000
q = (np.arange(M) + 0.5) / M                 # wave number / zone radius
omega = 2 * sound * k_zone / pi * np.sin(pi * q / 2)
speed = sound * np.cos(pi * q / 2)
modes = 9 * n_cell * q ** 2 / M              # three branches, per volume
energy = const.hbar * omega
yy = energy / (const.k * T0)
heat_cap = modes * const.k * yy ** 2 * np.exp(yy) / np.expm1(yy) ** 2
shape = speed / omega ** 2                   # path for rate = B omega^2
B = np.sum(heat_cap * speed * shape) / (3 * k_bulk)
path = shape / B * 1e9                       # nm
flux_w = heat_cap * speed
k_w = flux_w * path
k_w = k_w / k_w.sum()
mean_path = np.sum(flux_w * path) / flux_w.sum()
inv_path = np.sum(flux_w / path) / flux_w.sum()
G_ball = flux_w.sum() / 4                    # W/(m2 K)


def hemisphere_flux(T):
    mu_part = quad(lambda mu: mu / 2, 0, 1)[0]
    return np.sum(modes * energy / np.expm1(energy / (const.k * T)) * speed) * mu_part


G_center = (hemisphere_flux(T0 + 0.5) - hemisphere_flux(T0 - 0.5)) / 1.0
assert abs(G_center / G_ball - 1) < 1e-4
G_finite = (hemisphere_flux(T0 + dT) - hemisphere_flux(T0)) / dT


def quantile_table(weight, size=200000):
    cdf = np.cumsum(weight)
    pos = np.interp((np.arange(size) + 0.5) / size, cdf / cdf[-1], np.arange(M))
    return path[np.rint(pos).astype(int)]


emit_tab = quantile_table(flux_w)
scat_tab = quantile_table(heat_cap * omega ** 2)

print("InP inputs (rough typical values):")
print(f"  lattice constant {lattice*1e9:.2f} nm, sound speed {sound:.0f} m/s")
print(f"  bulk k {k_bulk:.0f} W/(m K), T {T0:.0f} K, heater rise {dT:.0f} K")
print(f"acoustic heat capacity: {heat_cap.sum()/1e6:.3f} MJ/(m3 K)")
print(f"top frequency: {omega.max()/(2*pi)/1e12:.2f} THz")
print(f"flux-weighted mean free path: {mean_path:.1f} nm")
print(f"inverse of flux-averaged 1/L: {1/inv_path:.1f} nm")
print(f"ballistic conductance sum(Cv)/4: {G_ball/1e6:.1f} MW/(m2 K)")
print(f"radius below which k_app<k is guaranteed: {16*mean_path/(3*pi):.0f} nm")

# small-disc law for a spectrum, on a mathematically small disc
a_tiny = 0.2           # nm, far below nearly all paths; not a physical heater
p_tiny = walk(a_tiny, emit_tab, scat_tab, mean_path, 300.0, 600000)[0]
tiny_formula = 4 * a_tiny / (3 * pi) * inv_path
assert abs((1 - p_tiny) / tiny_formula - 1) < 0.20   # higher orders in a/L, noise
print(f"return probability, {a_tiny} nm test disc: walk {1-p_tiny:.5f}, "
      f"formula {tiny_formula:.5f}")

print("InP: radius nm, launch limit, P_esc, k_app/k, std error, k_app W/(m K),")
print("     independent-mode added-resistance estimate of k_app/k")
supp_list = []
for a, r_out, n_walk in ((50.0, 1000.0, 150000), (150.0, 1200.0, 60000),
                         (500.0, 3000.0, 40000)):
    p, err, supp, emitted, lost = walk(a, emit_tab, scat_tab, mean_path,
                                       r_out, n_walk)
    launch = 3 * pi * a / (16 * mean_path)
    indep = np.sum(k_w / (1 + 16 * path / (3 * pi * a)))
    supp_list.append(supp)
    print(f"  {a:5.0f}  {launch:.4f}  {p:.4f}  {supp:.4f}  {launch*err:.4f}"
          f"  {supp*k_bulk:.2f}  {indep:.4f}")
    if a == 50.0:
        bands = []
        for lo, hi in ((0, 100), (100, 500), (500, np.inf)):
            share = k_w[(path >= lo) & (path < hi)].sum()
            net = (np.sum((emitted >= lo) & (emitted < hi))
                   - np.sum((lost >= lo) & (lost < hi))) / n_walk
            bands.append((lo, hi, share, launch * net / share))
assert supp_list[0] < supp_list[1] < supp_list[2] < 1
assert bands[0][3] > 3 * bands[2][3]
print("50 nm heater: path band nm, share of bulk k, heat launched / Fourier share")
for lo, hi, share, s_band in bands:
    print(f"  {lo:.0f} to {hi:.0f}: {share:.3f}, {s_band:.4f}")

# ---- sizes of neglected effects, 50 nm heater ----
a = 50.0
area = pi * (a * 1e-9) ** 2
supp = supp_list[0]
r_fourier = pi * a * 1e-9 / (4 * k_bulk)     # area resistance, m2 K/W
h_int = 1e8                                  # W/(m2 K), rough metal-semiconductor
supp_int = r_fourier / (r_fourier / supp + 1 / h_int)
supp_diff = walk(a, emit_tab, scat_tab, mean_path, 1000.0, 100000, diffuse=True)[2]
y_lin = const.hbar * sound * k_zone * q / (const.k * T0)
c_lin = modes * const.k * y_lin ** 2 * np.exp(y_lin) / np.expm1(y_lin) ** 2
G_linear = np.sum(c_lin * sound) / 4
wave_share = k_w[2 * pi / (k_zone * q) > 2 * a * 1e-9].sum()
wafer_um = 350.0
wafer_share = k_w[path > wafer_um * 1e3].sum()
heat = 4 * supp * k_bulk * a * 1e-9 * dT
print("Checks of the model, 50 nm heater:")
print(f"heat flow at {dT:.0f} K rise: {heat*1e6:.2f} uW")
print(f"heat flow by Fourier's law: {heat/supp*1e6:.2f} uW")
print(f"mean heat flux: {heat/area/1e9:.3f} GW/m2")
print(f"area resistance, Fourier: {r_fourier*1e9:.3f} m2 K/GW")
print(f"area resistance, with ballistic limit: {r_fourier/supp*1e9:.3f} m2 K/GW")
print(f"interface resistance (rough {h_int/1e6:.0f} MW/(m2 K)): "
      f"{1e9/h_int:.1f} m2 K/GW")
print(f"k_app/k if interface is not subtracted: {supp_int:.4f}")
print(f"k_app/k with diffuse free surface: {supp_diff:.4f}")
print(f"launch conductance, linear/sine dispersion: {G_linear/G_ball:.2f}")
print(f"share of k with wavelength above heater diameter: {wave_share:.4f}")
print(f"share of k with path above {wafer_um:.0f} um wafer: {wafer_share:.4f}")
print(f"change of launch conductance by finite rise: {100*(G_finite/G_ball-1):.2f} %")
print(f"launch limit at 400 K (rate prop. to T): "
      f"{3*pi*a/(16*mean_path)*400/T0:.4f}")
print("all good")
```

Output:

```
disc heat flow Q/(k a dT): 4.0000
first-return coefficient (quadrature): 0.4244
launch-limit coefficient 3pi/16: 0.5890
One path L: L/a, P_esc, std error, k_app/k, added-resistance formula
   0.05  0.0771  0.0013  0.9085  0.9218
   0.30  0.3533  0.0021  0.6936  0.6626
   1.00  0.6707  0.0021  0.3950  0.3707
   3.00  0.8688  0.0015  0.1706  0.1641
  40.00  0.9895  0.0002  0.0146  0.0145
return probability at L/a=40: walk 0.01047, formula 0.01061
InP inputs (rough typical values):
  lattice constant 0.59 nm, sound speed 3300 m/s
  bulk k 70 W/(m K), T 300 K, heater rise 10 K
acoustic heat capacity: 0.790 MJ/(m3 K)
top frequency: 3.51 THz
flux-weighted mean free path: 221.8 nm
inverse of flux-averaged 1/L: 52.5 nm
ballistic conductance sum(Cv)/4: 236.7 MW/(m2 K)
radius below which k_app<k is guaranteed: 377 nm
return probability, 0.2 nm test disc: walk 0.00161, formula 0.00162
InP: radius nm, launch limit, P_esc, k_app/k, std error, k_app W/(m K),
     independent-mode added-resistance estimate of k_app/k
     50  0.1328  0.7734  0.1027  0.0001  7.19  0.0961
    150  0.3984  0.5687  0.2266  0.0008  15.86  0.2050
    500  1.3280  0.3213  0.4267  0.0031  29.87  0.3789
50 nm heater: path band nm, share of bulk k, heat launched / Fourier share
  0 to 100: 0.124, 0.3921
  100 to 500: 0.366, 0.1230
  500 to inf: 0.510, 0.0181
Checks of the model, 50 nm heater:
heat flow at 10 K rise: 14.38 uW
heat flow by Fourier's law: 140.00 uW
mean heat flux: 1.831 GW/m2
area resistance, Fourier: 0.561 m2 K/GW
area resistance, with ballistic limit: 5.462 m2 K/GW
interface resistance (rough 100 MW/(m2 K)): 10.0 m2 K/GW
k_app/k if interface is not subtracted: 0.0363
k_app/k with diffuse free surface: 0.1020
launch conductance, linear/sine dispersion: 2.71
share of k with wavelength above heater diameter: 0.0107
share of k with path above 350 um wafer: 0.0207
change of launch conductance by finite rise: 0.05 %
launch limit at 400 K (rate prop. to T): 0.1771
all good
```
